# Local field and permittivity of a square array of polarizable lines: a program that tests the result

```python
"""Transverse permittivity k of a square array of parallel polarizable lines.
Result under test: E_loc = E + P/(2 eps0), so (k-1)/(k+1) = n*alpha/(2 eps0).
E: average field; E_loc: field at a line due to all other sources;
P = n*p: polarization; n: lines per area; p = alpha*E_loc: dipole per length.
Rods: radius a, permittivity k_i, area fraction f, beta=(k_i-1)/(k_i+1).
Lengths are in nm; the variable alpha holds alpha/eps0 in nm^2.
"""
import numpy as np
from scipy.constants import epsilon_0


def law_k(alpha, density):
    half = alpha * density / 2
    return (1 + half) / (1 - half)


def disc_average(charges, positions, core=0.1, nr=600, nt=720):
    """Average field over the unit disc, for softened line charges, eps0=1."""
    r = (np.arange(nr) + 0.5) / nr
    t = 2 * np.pi * (np.arange(nt) + 0.5) / nt
    x, y = r[:, None] * np.cos(t), r[:, None] * np.sin(t)
    weight = r[:, None] * np.ones(nt)
    weight /= weight.sum()
    total = np.zeros(2)
    for q, (x0, y0) in zip(charges, positions):
        dist2 = np.maximum((x - x0)**2 + (y - y0)**2, core**2)
        total += [np.sum(weight * q * (x - x0) / (2 * np.pi * dist2)),
                  np.sum(weight * q * (y - y0) / (2 * np.pi * dist2))]
    return total


def near_sum(dx, dy, radius):
    """Field factor at the centre from x-dipoles inside a disc."""
    m = np.arange(-60, 61)
    x, y = np.meshgrid(m * dx, m * dy)
    r2 = x**2 + y**2
    keep = (r2 > 0) & (r2 < radius**2)
    return np.sum((x[keep]**2 - y[keep]**2) / r2[keep]**2) / (2 * np.pi)


def slab_k(alpha, dx, dy, direction, layers=9, half=20000):
    """k from the middle row of a slab of coupled line dipoles.
    Rows run along x. The external field fixes E_x or D_y in the slab."""
    x = np.arange(-half, half + 1) * dx
    coupling = np.zeros(layers)
    for row in range(layers):
        y = row * dy
        r2 = x**2 + y**2
        keep = r2 > 0
        coupling[row] = np.sum((x[keep]**2 - y**2) / r2[keep]**2) / (2*np.pi)
        # integral estimate of the lines beyond the cutoff
        coupling[row] += 1 / (np.pi * dx * (half + 0.5) * dx)
    if direction == "y":
        coupling = -coupling
    index = np.arange(layers)
    matrix = coupling[np.abs(index[:, None] - index[None, :])]
    dipoles = np.linalg.solve(np.eye(layers) - alpha * matrix,
                              alpha * np.ones(layers))
    polarization = dipoles[layers // 2] / (dx * dy)
    if direction == "x":
        return 1 + polarization
    return 1 / (1 - polarization)


def surface_charge_alpha(radii, k_in, k_out, nodes=400):
    """Polarizability from the surface-charge equation on concentric circles."""
    t = 2 * np.pi * np.arange(nodes) / nodes
    unit = np.column_stack([np.cos(t), np.sin(t)])
    points = np.vstack([r * unit for r in radii])
    normals = np.vstack([unit for r in radii])
    radius = np.repeat(np.array(radii, float), nodes)
    ki = np.repeat(np.array(k_in, float), nodes)
    ko = np.repeat(np.array(k_out, float), nodes)
    weight = 2 * np.pi * radius / nodes
    diff = points[:, None, :] - points[None, :, :]
    r2 = np.sum(diff**2, axis=2)
    np.fill_diagonal(r2, 1.0)
    kernel = np.einsum("ijk,ik->ij", diff, normals) / (2 * np.pi * r2)
    np.fill_diagonal(kernel, 1 / (4 * np.pi * radius))
    matrix = np.diag((ki + ko) / 2) - (ki - ko)[:, None] * kernel * weight
    sigma = np.linalg.solve(matrix, (ki - ko) * normals[:, 0])
    return np.sum(sigma * points[:, 0] * weight)


def cell_solution(k_i, a, d, terms=40):
    """Laplace problem in a quarter cell with a finite rod, all multipoles.
    Returns k and the field at the rod's pole divided by the mean field."""
    b = (k_i - 1) / (k_i + 1)
    order = 2 * np.arange(terms) + 1
    scale = d / np.sqrt(2)

    def potential(z):
        z = np.atleast_1d(z)[:, None]
        return (z / scale)**order - b * (a**2 / (scale * z))**order

    def gradient(z):
        z = np.atleast_1d(z)[:, None]
        return order / z * ((z / scale)**order
                            + b * (a**2 / (scale * z))**order)

    nodes = (np.polynomial.legendre.leggauss(120)[0] + 1) * d / 4
    side = potential(d / 2 + 1j * nodes).real
    top = gradient(nodes + 1j * d / 2).imag * d / 2
    rhs = np.concatenate([np.ones(120), np.zeros(120)])
    coef = np.linalg.lstsq(np.vstack([side, top]), rhs, rcond=None)[0]
    k = (potential(d / 2 * (1 + 1j)) @ coef)[0].imag
    pole = (gradient(a + 0j) @ coef)[0].real * d / 2
    return k, pole


# Disc averages: a dipole inside, and a charge outside.
separation = 0.1
inside = disc_average([1, -1], [(0.35, 0.2), (0.25, 0.2)])
inside_expected = -separation / (2 * np.pi)
assert abs(inside[0] - inside_expected) < 0.01 * abs(inside_expected)
assert abs(inside[1]) < 0.01 * abs(inside_expected)
source = np.array([1.7, 0.4])
outside = disc_average([1], [source])
centre_field = -source / (2 * np.pi * np.sum(source**2))
assert np.allclose(outside, centre_field, atol=1e-5)

# Near lines cancel in a square array, but not in a rectangular one.
square_sum = near_sum(1, 1, 20.3)
rectangle_sum = near_sum(1, 0.8, 20.3)
assert abs(square_sum) < 1e-11
assert abs(rectangle_sum) > 0.01

# Coupled dipoles against the law, both directions, weak to strong coupling.
slab_error = 0.0
for strength in (0.1, 0.5, 1.0, 1.4):
    for direction in "xy":
        k_slab = slab_k(strength, 1.0, 1.0, direction)
        slab_error = max(slab_error, abs(k_slab / law_k(strength, 1) - 1))
assert slab_error < 1e-4

# Worked example: inputs
k_i, a, d = 4.0, 3.0, 10.0
field = 1.0                       # MV/cm
beta = (k_i - 1) / (k_i + 1)
alpha = 2 * np.pi * a**2 * beta
n = 1 / d**2
f = np.pi * a**2 * n
k = law_k(alpha, n)
alpha_numeric = surface_charge_alpha([a], [k_i], [1.0])
assert abs(alpha_numeric / alpha - 1) < 1e-8
k_cell, pole = cell_solution(k_i, a, d)
cell_shift = abs(k_cell - cell_solution(k_i, a, d, 30)[0])
slab_shift = abs(slab_k(alpha, d, d, "y")
                 - slab_k(alpha, d, d, "y", 5, 10000))
assert cell_shift < 1e-6 and slab_shift < 1e-5
assert abs(k_cell - k) < 0.01
local = field * (k + 1) / 2
pole_dipole = local * (1 + beta)
assert abs(pole * field / pole_dipole - 1) < 0.1

# Multipole deviation at two area fractions: expected growth is 2**4.
deviation = []
for fraction in (0.1, 0.2):
    kc = cell_solution(k_i, np.sqrt(fraction / np.pi), 1.0)[0]
    deviation.append((kc - 1) / (kc + 1) / (fraction * beta) - 1)
growth = deviation[1] / deviation[0]
assert abs(growth - 16) < 0.5

# Rectangular array after vertical shrinkage
dy = 0.9 * d
n_shrunk = 1 / (d * dy)
k_shrunk = law_k(alpha, n_shrunk)
k_x = slab_k(alpha, d, dy, "x")
k_y = slab_k(alpha, d, dy, "y")
L_x = 1 / (alpha * n_shrunk) - 1 / (k_x - 1)
L_y = 1 / (alpha * n_shrunk) - 1 / (k_y - 1)
assert abs(L_x + L_y - 1) < 1e-4
assert k_y > k_shrunk > k_x

# Field along the rods, and tilted rods
k_par = 1 + f * (k_i - 1)
grid = (np.arange(1000) + 0.5) / 1000 * d - d / 2
in_rod = grid[:, None]**2 + grid[None, :]**2 < a**2
assert abs(np.where(in_rod, k_i, 1.0).mean() - k_par) < 2e-3
tilt = np.radians(10)
k_tilt = k * np.cos(tilt)**2 + k_par * np.sin(tilt)**2
rotation = np.array([[np.cos(tilt), -np.sin(tilt)],
                     [np.sin(tilt), np.cos(tilt)]])
tensor = rotation @ np.diag([k, k_par]) @ rotation.T
assert abs(tensor[0, 0] - k_tilt) < 1e-12

# Adsorbed water film, assumed to have the permittivity of the bulk liquid
film, k_s = 0.3, 80.0
b = a + film
g = a**2 / b**2
gamma = (k_i - k_s) / (k_i + k_s)
k_eq = k_s * (1 + g * gamma) / (1 - g * gamma)
alpha_wet = 2 * np.pi * b**2 * (k_eq - 1) / (k_eq + 1)
wet_numeric = surface_charge_alpha([a, b], [k_i, k_s], [k_s, 1.0])
assert abs(wet_numeric / alpha_wet - 1) < 1e-6
k_wet = law_k(alpha_wet, n)

# Alternative closures, to show what the local field does
x = n * alpha
k_none = 1 + x
k_third = 1 + x / (1 - x / 3)
polarization = epsilon_0 * (k - 1) * field * 1e8 * 100   # uC/cm2

print("TESTS")
print(f"disc average, inner dipole (scaled): {inside[0]:.5f}")
print(f"  expected from -p/(2 eps0 pi R^2): {inside_expected:.5f}")
print(f"near-line sum, square array: {abs(square_sum):.1e}")
print(f"near-line sum, 1 by 0.8 array: {rectangle_sum:.4f}")
print(f"largest relative slab-law difference: {slab_error:.1e}")
print(f"multipole deviation at f=0.1: {deviation[0]:.3e}")
print(f"multipole deviation at f=0.2: {deviation[1]:.3e}")
print(f"growth on doubling f: {growth:.2f}")
print("EXAMPLE")
print(f"rod permittivity k_i: {k_i:.1f}")
print(f"rod radius: {a:.1f} nm; pitch: {d:.1f} nm")
print(f"average field: {field:.1f} MV/cm")
print(f"beta: {beta:.4f}")
print(f"alpha/eps0: {alpha:.3f} nm^2")
print(f"alpha/eps0 from surface charge: {alpha_numeric:.3f} nm^2")
print(f"alpha: {alpha * 1e-18 * epsilon_0:.3e} F m")
print(f"line density n: {n:.4f} nm^-2 = {n * 1e14:.2e} cm^-2")
print(f"area fraction f: {f:.4f}")
print(f"n alpha/eps0: {x:.4f}; half of it: {x / 2:.4f}")
print(f"k from the law: {k:.4f}")
print(f"k from the cell solution: {k_cell:.4f}")
print(f"multipole change of k: {k_cell - k:.2e}")
print(f"k without local-field term: {k_none:.4f}")
print(f"k with factor 1/3: {k_third:.4f}")
print(f"local field: {local:.4f} MV/cm")
print(f"polarization: {polarization:.4f} uC/cm2")
print(f"rod-pole field, dipole level: {pole_dipole:.3f} MV/cm")
print(f"rod-pole field, cell solution: {pole * field:.3f} MV/cm")
print(f"cell shift, 30 to 40 terms: {cell_shift:.1e}")
print(f"slab shift, 5 to 9 rows and longer rows: {slab_shift:.1e}")
print("PITCH SERIES, radius fixed")
print(f"alpha/(2 eps0): {alpha / 2:.3f} nm^2")
print("pitch nm | n nm^-2 | k law | k cell | (k-1)/(k+1)/n nm^2, cell")
for pitch in (8.0, 10.0, 14.0, 20.0):
    density = 1 / pitch**2
    kc = cell_solution(k_i, a, pitch)[0]
    slope = (kc - 1) / (kc + 1) / density
    kl = law_k(alpha, density)
    assert abs(slope / (alpha / 2) - 1) < 0.02
    print(f"{pitch:.0f} | {density:.5f} | {kl:.4f} | {kc:.4f} | {slope:.3f}")
print("NEGLECTED EFFECTS")
print(f"shrunk vertical pitch: {dy:.1f} nm")
print(f"k law at shrunk density: {k_shrunk:.4f}")
print(f"k horizontal: {k_x:.4f}; k vertical: {k_y:.4f}")
print(f"L horizontal: {L_x:.4f}; L vertical: {L_y:.4f}")
print(f"k along rods: {k_par:.4f}")
print(f"k at {np.degrees(tilt):.0f} degree tilt: {k_tilt:.4f}")
print(f"water film: {film:.1f} nm, permittivity {k_s:.0f}")
print(f"g: {g:.4f}; gamma: {gamma:.4f}")
print(f"equivalent rod permittivity: {k_eq:.3f}")
print(f"wet alpha/eps0: {alpha_wet:.3f} nm^2")
print(f"k with water film: {k_wet:.4f}; change: {k_wet - k:.4f}")
print("every check passed")
```

Output:

```
TESTS
disc average, inner dipole (scaled): -0.01592
  expected from -p/(2 eps0 pi R^2): -0.01592
near-line sum, square array: 3.5e-17
near-line sum, 1 by 0.8 array: -0.1861
largest relative slab-law difference: 1.3e-06
multipole deviation at f=0.1: 1.101e-05
multipole deviation at f=0.2: 1.762e-04
growth on doubling f: 16.00
EXAMPLE
rod permittivity k_i: 4.0
rod radius: 3.0 nm; pitch: 10.0 nm
average field: 1.0 MV/cm
beta: 0.6000
alpha/eps0: 33.929 nm^2
alpha/eps0 from surface charge: 33.929 nm^2
alpha: 3.004e-28 F m
line density n: 0.0100 nm^-2 = 1.00e+12 cm^-2
area fraction f: 0.2827
n alpha/eps0: 0.3393; half of it: 0.1696
k from the law: 1.4086
k from the cell solution: 1.4090
multipole change of k: 3.47e-04
k without local-field term: 1.3393
k with factor 1/3: 1.3826
local field: 1.2043 MV/cm
polarization: 0.0362 uC/cm2
rod-pole field, dipole level: 1.927 MV/cm
rod-pole field, cell solution: 2.020 MV/cm
cell shift, 30 to 40 terms: 4.4e-15
slab shift, 5 to 9 rows and longer rows: 1.1e-07
PITCH SERIES, radius fixed
alpha/(2 eps0): 16.965 nm^2
pitch nm | n nm^-2 | k law | k cell | (k-1)/(k+1)/n nm^2, cell
8 | 0.01562 | 1.7214 | 1.7255 | 17.036
10 | 0.01000 | 1.4086 | 1.4090 | 16.977
14 | 0.00510 | 1.1895 | 1.1895 | 16.965
20 | 0.00250 | 1.0886 | 1.0886 | 16.965
NEGLECTED EFFECTS
shrunk vertical pitch: 9.0 nm
k law at shrunk density: 1.4646
k horizontal: 1.4502; k vertical: 1.4799
L horizontal: 0.4312; L vertical: 0.5688
k along rods: 1.8482
k at 10 degree tilt: 1.4219
water film: 0.3 nm, permittivity 80
g: 0.8264; gamma: -0.9048
equivalent rod permittivity: 11.547
wet alpha/eps0: 57.517 nm^2
k with water film: 1.8074; change: 0.3987
every check passed
```
